**Diamond emission with negative affinity, upward bending and limited supply**

The program examines J = q n_b exp(−V_s/kT)/(1/v_em + 1/v_D), where J is current density, q the elementary charge, n_b the bulk conduction-electron density, V_s the upward bending and kT the thermal energy. The surface emission velocity is v_em, which contains the affinity χ when χ is positive, and v_D is the transport velocity of the bent layer. It asserts agreement of n_b with a Fermi–Dirac neutrality solution, of the escape flux with a velocity integral for four affinities, and of the full formula with a numerical drift-diffusion solution in three cases. It also asserts that the Richardson slope at a fixed surface Fermi level lies within 0.015 eV of the surface band edge minus the Fermi level, and that phosphorus and nitrogen donors then give currents within 20% of each other. For phosphorus-doped diamond at 800 K with χ = −1.1 eV and V_s = 1.5 eV, the output gives 3.9×10⁻⁵ A/cm². Inserting the 0.93 eV work function into the Richardson law gives 103 A/cm² instead. With the light transverse mass, the semiclassical tunnelling estimate multiplies the classical current by 3.9, and by 58 at ten times the net donor density. The heavy longitudinal mass, which applies to the valleys that emit from a (100) surface, gives smaller factors.

## Numerical check

```python
# Result under test: electron emission from n-type diamond with upward bending,
#   J = q n_b exp(-V_s/kT) / (1/v_em + 1/v_D),
#   v_em = sqrt(kT/(2 pi m)) exp(-max(chi,0)/kT).
# n_b: bulk conduction-electron density; V_s: upward bending (eV);
# chi: electron affinity (eV), vacuum level minus surface conduction-band edge;
# v_D: drift-diffusion velocity of the bent layer; m: effective mass.
# Negative chi removes the upward surface step, but not V_s or the factor n_b.
# Internal units are SI, except that energies are in eV.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import dawsn

q, m0, hbar, h = c.e, c.m_e, c.hbar, c.h
KB = c.k / q
# Rough typical parameters of phosphorus-doped, hydrogen-terminated diamond
T = 800.0
chi, bend = -1.1, 1.5
depth_P, depth_N = 0.57, 1.7
ND, NA = 1e24, 1e23
mobility = 100e-4
eps_r = 5.7
eps = eps_r * c.epsilon_0
ml, mt = 1.4, 0.36
valleys = 6
m = (ml * mt**2)**(1 / 3) * m0
net = ND - NA
kT = KB * T


def band_density(temp):
    return valleys * 2 * (2*np.pi*m*c.k*temp / h**2)**1.5


def bulk_density(depth, temp):
    n1 = band_density(temp) / 2 * np.exp(-depth / (KB*temp))
    b = NA + n1
    return 2*n1*net / (b + np.sqrt(b*b + 4*n1*net))


def random_velocity(temp):
    return np.sqrt(c.k*temp / (2*np.pi*m))


def layer_width(vs, charge=net):
    return np.sqrt(2*eps*vs / (q*charge))


def layer_velocity(vs, temp, mu=mobility):
    a = vs / (KB*temp)
    return mu*KB*temp*np.sqrt(a) / (layer_width(vs)*dawsn(np.sqrt(a)))


def current(n, vs, affinity, temp, mu=mobility):
    t = KB*temp
    v_em = random_velocity(temp) * np.exp(-max(affinity, 0) / t)
    return q*n*np.exp(-vs/t) / (1/v_em + 1/layer_velocity(vs, temp, mu))


# Bulk density from Fermi-Dirac occupation of the parabolic bands
def fermi_electrons(ef, temp):
    t = KB*temp
    dos = valleys * (2*m*q / hbar**2)**1.5 / (2*np.pi**2)
    value = quad(lambda s: 2*s*s / (1 + np.exp(s*s - ef/t)), 0, 7,
                 epsabs=0, epsrel=1e-10)[0]
    return dos * t**1.5 * value


def fermi_solution(depth, temp):
    t = KB*temp

    def charge(ef):
        ionised = ND / (1 + 2*np.exp((ef + depth)/t))
        return (fermi_electrons(ef, temp) + NA - ionised) / ND
    ef = brentq(charge, -2.5, -0.05, xtol=1e-13, rtol=1e-13)
    return fermi_electrons(ef, temp), -ef


n_P, n_N = bulk_density(depth_P, T), bulk_density(depth_N, T)
nf_P, delta_P = fermi_solution(depth_P, T)
nf_N, delta_N = fermi_solution(depth_N, T)
assert abs(n_P/nf_P - 1) < 2e-3  # Boltzmann statistics in the closed form
assert abs(n_N/nf_N - 1) < 2e-3

# Escape flux by velocity integration over the highest point of the landscape
vR = random_velocity(T)
for affinity in (-1.1, -0.3, 0.0, 0.5):
    profile = bend * (1 - np.linspace(0, 1, 2001))**2
    top = max(profile.max(), bend + affinity)
    vmin = np.sqrt(2*q*top/m)
    vth = np.sqrt(c.k*T/m)
    norm = 1 / np.sqrt(2*np.pi)
    flux = quad(lambda u: vth*u*norm*np.exp(-u*u/2), vmin/vth,
                vmin/vth + 8, epsabs=0, epsrel=1e-10)[0]
    formula = current(n_P, bend, affinity, T, mu=1e8)
    assert abs(q*n_P*flux/formula - 1) < 1e-6


# Drift-diffusion equation integrated from the surface to the neutral bulk
def numerical_current(n, vs, affinity, temp, mu):
    t = KB*temp
    v = random_velocity(temp) * np.exp(-max(affinity, 0)/t)
    source = v*layer_width(vs) / (mu*t)
    sol = solve_ivp(lambda s, y: source + y*2*vs*(1-s)/t, (0, 1), [1.0],
                    rtol=1e-9, atol=1e-10)
    assert sol.success
    return q*v*n / sol.y[0, -1]


for affinity, mu in ((-1.1, mobility), (-1.1, 2e-4), (0.2, mobility)):
    ratio = (numerical_current(n_P, bend, affinity, T, mu)
             / current(n_P, bend, affinity, T, mu))
    assert abs(ratio - 1) < 1e-5

J = current(n_P, bend, chi, T)
ceiling = q*n_P*vR
phi_surface = bend + delta_P
work = phi_surface + chi
A0 = 4*np.pi*m0*q*c.k**2 / h**3
J_naive = A0*T*T*np.exp(-work/kT)
J_richardson = valleys*m/m0*A0*T*T*np.exp(-phi_surface/kT)
assert abs(J_richardson/(ceiling*np.exp(-bend/kT)) - 1) < 3e-3


# Richardson slope at a fixed surface Fermi level
def pinned_numerical(depth, temp):
    n, delta = fermi_solution(depth, temp)
    return numerical_current(n, phi_surface-delta, chi, temp, mobility)


T1, T2 = 780.0, 820.0
slope = -KB*(np.log(pinned_numerical(depth_P, T2)/T2**2)
             - np.log(pinned_numerical(depth_P, T1)/T1**2)) / (1/T2 - 1/T1)
assert abs(slope - phi_surface) < 0.015  # weak temperature change of v_R/v_D
assert abs(slope - work) > 1.0

# Equal pinning nearly cancels the large difference in bulk density
bend_N = phi_surface - delta_N
J_N_pin = current(n_N, bend_N, chi, T)
J_N_bend = current(n_N, bend, chi, T)
pin_ratio = pinned_numerical(depth_N, T) / pinned_numerical(depth_P, T)
assert n_P/n_N > 1e5 and 0.8 < pin_ratio < 1.2
assert abs(J_N_pin/J/pin_ratio - 1) < 5e-3

# Surface field with partly filled donors and free electrons in the layer
n1 = band_density(T)/2*np.exp(-depth_P/kT)


def charge_density(v):
    n = n_P*np.exp(-v/kT)
    return ND/(1+n/n1) - NA - n


field_dep = 2*bend/layer_width(bend)
field_full = np.sqrt(2*q/eps*quad(charge_density, 0, bend)[0])
assert 0.9 < field_full/field_dep < 1.0


# WKB tunnelling through the parabolic top, using the light transverse mass
def action(energy, charge):
    y = energy/bend
    r = np.sqrt(np.maximum(1-y, 0))
    scale = 2*layer_width(bend, charge)*np.sqrt(2*mt*m0*q*bend)/hbar
    return scale*0.5*(r - y*np.log((1+r)/np.sqrt(y)))


test_E = 0.9
direct = quad(lambda x: 2*np.sqrt(2*mt*m0*q*max(bend*(1-x)**2-test_E, 0))
              / hbar*layer_width(bend), 0, 1-np.sqrt(test_E/bend))[0]
assert abs(direct/action(test_E, net) - 1) < 1e-6


def tunnel_factor(charge):
    e = np.linspace(max(bend+chi, 1e-6), bend, 8001)
    y = np.exp((bend-e)/kT - action(e, charge))
    return 1 + np.sum((y[1:]+y[:-1])/2*np.diff(e))/kT


# Other neglected effects
valley_factor = (np.sqrt(m/(ml*m0)) + 2*np.sqrt(m/(mt*m0)))/3
normal_valleys = np.sqrt(m/(ml*m0))/3
k_side = 0.76*2*np.pi/0.357e-9
E_side = hbar**2*k_side**2/(2*m0*q)
x_image = 0.5e-9
image = q*(eps_r-1)/(eps_r+1)/(16*np.pi*eps*x_image)
path = np.sqrt(8*c.k*T/(np.pi*m))*mobility*m/q
kT_length = kT/field_dep
r_mass = 1-m/m0
# r_mass is the share of lateral energy released on entering vacuum
r_lateral = m/m0
chi_pos = 0.5
mass_factor = quad(lambda z: np.exp(-z + chi_pos/kT
                   - max(0, chi_pos/kT-(1-r_lateral)*z)), 0, 60,
                   points=[chi_pos/kT/r_mass], limit=200)[0]
assert 1 < mass_factor < m0/m
child = 4/9*c.epsilon_0*np.sqrt(2*q/m0)*100**1.5/(100e-6)**2
n_room = bulk_density(depth_P, 300.0)
delta_room = KB*300*np.log(band_density(300.0)/n_room)
J_room = current(n_room, phi_surface-delta_room, chi, 300.0)


def show(label, value, unit, fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}")


show("Temperature", T, "K")
show("Thermal energy kT", kT, "eV", ".5f")
show("Electron affinity chi", chi, "eV")
show("Upward bending V_s", bend, "eV")
show("Donor / acceptor density", ND/1e6, f"/ {NA/1e6:.3g} cm^-3")
show("Phosphorus / nitrogen depth", depth_P, f"/ {depth_N} eV")
show("Longitudinal / transverse mass", ml, f"/ {mt} m0")
show("Mass m used", m/m0, "m0", ".4f")
show("Mobility", mobility*1e4, "cm^2/Vs")
show("Relative permittivity", eps_r, "")
show("Band density N_C", band_density(T)/1e6, "cm^-3", ".4g")
show("Donor constant n_1", n1/1e6, "cm^-3", ".4g")
show("Phosphorus n_b", n_P/1e6, "cm^-3", ".4g")
show("Bulk E_C-E_F, phosphorus", delta_P, "eV", ".4f")
show("Velocity v_R", vR*100, "cm/s", ".4g")
show("Layer width W", layer_width(bend)*1e9, "nm", ".4g")
show("Layer velocity v_D", layer_velocity(bend, T)*100, "cm/s", ".4g")
show("Boltzmann factor of V_s", np.exp(-bend/kT), "", ".4g")
show("Ideal flat-band ceiling", ceiling/1e4, "A/cm^2", ".4g")
show("Emission current J", J/1e4, "A/cm^2", ".4g")
show("Emission current J", J/10, "mA/cm^2", ".4g")
show("Vacuum above bulk band edge", bend+chi, "eV")
show("Surface E_C-E_F, Phi", phi_surface, "eV", ".4f")
show("Work function", work, "eV", ".4f")
show("Richardson slope energy", slope, "eV", ".4f")
show("False work-function current", J_naive/1e4, "A/cm^2", ".4g")
show("False current / J", J_naive/J, "", ".3g")
for a in (0.5, 0.0, -0.5, -1.1):
    show(f"J at chi={a:+.1f} eV", current(n_P, bend, a, T)/1e4,
         "A/cm^2", ".4g")
for v in (0.5, 1.0, 2.0):
    show(f"J at V_s={v:.1f} eV", current(n_P, v, chi, T)/1e4,
         "A/cm^2", ".4g")
show("Nitrogen n_b", n_N/1e6, "cm^-3", ".4g")
show("Nitrogen J, same V_s", J_N_bend/1e4, "A/cm^2", ".4g")
show("Nitrogen V_s, same Phi", bend_N, "eV", ".4f")
show("Nitrogen J, same Phi", J_N_pin/1e4, "A/cm^2", ".4g")
show("Bulk field, phosphorus", J/(q*n_P*mobility)/100, "V/cm")
show("Bulk field, nitrogen same Phi", J_N_pin/(q*n_N*mobility)/100, "V/cm")
show("J at 300 K, same Phi", J_room/1e4, "A/cm^2")
show("Surface field, depletion", field_dep/1e8, "MV/cm", ".4f")
show("Surface field, full charge", field_full/1e8, "MV/cm", ".4f")
show("WKB tunnel factor", tunnel_factor(net), "")
show("WKB factor, 10x net donors", tunnel_factor(10*net), "")
show("(100) valley velocity factor", valley_factor, "")
show("Factor, two normal valleys only", normal_valleys, "")
show("Side-valley lateral energy", E_side, "eV")
show("Image repulsion at 0.5 nm", image, "eV")
show("Mean free path / kT length", path*1e9, f"/ {kT_length*1e9:.3g} nm")
show("Mass factor at chi=+0.5 eV", mass_factor, "")
show("Vacuum limit, 100 V, 100 um", child/1e4, "A/cm^2")
show("Degeneracy ratio n_b/N_C", n_P/band_density(T), "")
print("PASS")
```

Running it gives:

```
Temperature: 800 K
Thermal energy kT: 0.06894 eV
Electron affinity chi: -1.1 eV
Upward bending V_s: 1.5 eV
Donor / acceptor density: 1e+18 / 1e+17 cm^-3
Phosphorus / nitrogen depth: 0.57 / 1.7 eV
Longitudinal / transverse mass: 1.4 / 0.36 m0
Mass m used: 0.5661 m0
Mobility: 100 cm^2/Vs
Relative permittivity: 5.7 
Band density N_C: 2.793e+20 cm^-3
Donor constant n_1: 3.582e+16 cm^-3
Phosphorus n_b: 1.241e+17 cm^-3
Bulk E_C-E_F, phosphorus: 0.5321 eV
Velocity v_R: 5.838e+06 cm/s
Layer width W: 32.4 nm
Layer velocity v_D: 9.034e+07 cm/s
Boltzmann factor of V_s: 3.552e-10 
Ideal flat-band ceiling: 1.16e+05 A/cm^2
Emission current J: 3.871e-05 A/cm^2
Emission current J: 0.03871 mA/cm^2
Vacuum above bulk band edge: 0.4 eV
Surface E_C-E_F, Phi: 2.0321 eV
Work function: 0.9321 eV
Richardson slope energy: 2.0295 eV
False work-function current: 103.2 A/cm^2
False current / J: 2.67e+06 
J at chi=+0.5 eV: 2.919e-08 A/cm^2
J at chi=+0.0 eV: 3.871e-05 A/cm^2
J at chi=-0.5 eV: 3.871e-05 A/cm^2
J at chi=-1.1 eV: 3.871e-05 A/cm^2
J at V_s=0.5 eV: 73.41 A/cm^2
J at V_s=1.0 eV: 0.05388 A/cm^2
J at V_s=2.0 eV: 2.765e-08 A/cm^2
Nitrogen n_b: 2.453e+10 cm^-3
Nitrogen J, same V_s: 7.655e-12 A/cm^2
Nitrogen V_s, same Phi: 0.4358 eV
Nitrogen J, same Phi: 3.647e-05 A/cm^2
Bulk field, phosphorus: 1.95e-05 V/cm
Bulk field, nitrogen same Phi: 92.8 V/cm
J at 300 K, same Phi: 2.57e-27 A/cm^2
Surface field, depletion: 0.9258 MV/cm
Surface field, full charge: 0.8867 MV/cm
WKB tunnel factor: 3.87 
WKB factor, 10x net donors: 57.6 
(100) valley velocity factor: 1.05 
Factor, two normal valleys only: 0.212 
Side-valley lateral energy: 6.82 eV
Image repulsion at 0.5 nm: 0.0886 eV
Mean free path / kT length: 7.52 / 0.745 nm
Mass factor at chi=+0.5 eV: 1.77 
Vacuum limit, 100 V, 100 um: 23.3 A/cm^2
Degeneracy ratio n_b/N_C: 0.000444 
PASS
```
